# Conduction-band offsets from affinities, neutrality levels and a common pinning factor: a numerical check

```python
"""
Conduction-band offset of a semiconductor heterojunction in linear response.

Result under test (electron energies, offset = E_c of b minus E_c of a):
    offset = (chi_a - chi_b) - (1 - S) * (Phi_a - Phi_b)
chi : electron affinity; Phi : depth of the charge neutrality level (CNL)
below the local vacuum level; S : pinning factor of the pair,
    S = (p_a*S_a + p_b*S_b) / (p_a + p_b),
S_i : pinning factor of side i against a metal; p_i : CNL energy at the
interface plane, relative to the Fermi level, per unit gap-state charge.
The formulas are compared with finite-volume solutions of Poisson's equation.
Internal units: eV, nm, charge in elementary charges.
1 state/(eV nm^2) equals 1e14 states/(eV cm^2).
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import fsolve
from scipy.special import iv

COULOMB = const.e / const.epsilon_0 * 1e9      # e/epsilon_0 in V nm
DISTANCE = 0.30                                # sheet distance, tail length, nm
SHEET_CELL = 74                                # cell whose centre holds the sheet
H = DISTANCE / (SHEET_CELL + 0.5)              # cell width, nm
CELLS = 1500                                   # cells on each side
CENTRES = (np.arange(CELLS) + 0.5) * H


@dataclass
class Material:
    affinity: float      # eV
    gap: float           # eV
    cnl: float           # CNL above the valence edge, eV
    density: float       # gap states per eV and nm^2
    eps: float           # relative permittivity of the interface layer

    @property
    def depth(self):     # CNL below vacuum level, eV
        return self.affinity + self.gap - self.cnl

    @property
    def below_edge(self):  # CNL below conduction edge, eV
        return self.gap - self.cnl


def states_per_cell(m, tail):
    if tail:
        return m.density / DISTANCE * np.exp(-CENTRES / DISTANCE) * H
    cells = np.zeros(CELLS)
    cells[SHEET_CELL] = m.density
    return cells


def solve_poisson(states, eps, depth, fixed=None, metal=None):
    """Vacuum-level energy in each cell relative to the Fermi level.
    Outer ends carry no field; 'metal' fixes the value at the left face."""
    link = 2.0 / (1.0 / eps[:-1] + 1.0 / eps[1:]) / H
    diagonal = COULOMB * states
    diagonal[:-1] += link
    diagonal[1:] += link
    source = COULOMB * states * depth
    if fixed is not None:
        source = source - COULOMB * fixed
    if metal is not None:
        diagonal[0] += 2 * eps[0] / H
        source[0] += 2 * eps[0] / H * metal
    bands = np.zeros((3, len(states)))
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    return solve_banded((1, 1), bands, source)


def junction_offset(a, b, tail=False, extra=0.0):
    """Offset read from the solved junction; 'extra' is a fixed charge
    +extra at the sheet of b and -extra at the sheet of a."""
    ones = np.ones(CELLS)
    states = np.r_[states_per_cell(a, tail)[::-1], states_per_cell(b, tail)]
    eps = np.r_[a.eps * ones, b.eps * ones]
    depth = np.r_[a.depth * ones, b.depth * ones]
    fixed = np.zeros(2 * CELLS)
    fixed[CELLS - 1 - SHEET_CELL] = -extra
    fixed[CELLS + SHEET_CELL] = extra
    vacuum = solve_poisson(states, eps, depth, fixed)
    return (vacuum[-1] - b.affinity) - (vacuum[0] - a.affinity)


def metal_contact(m, work_function, tail=False):
    """Barrier, pinning factor and p from a solved metal contact."""
    ones = np.ones(CELLS)
    states = states_per_cell(m, tail)
    vacuum = solve_poisson(states, m.eps * ones, m.depth * ones,
                           metal=work_function)
    bare = work_function - m.depth
    charge = np.sum(states * (vacuum - m.depth))
    return (vacuum[-1] - m.affinity, (vacuum[-1] - m.depth) / bare,
            bare / charge)


def sheet_response(m):
    p = 1 / m.density + COULOMB * DISTANCE / m.eps
    return 1 / (1 + COULOMB * DISTANCE * m.density / m.eps), p


def tail_response(m):
    k = np.sqrt(COULOMB * m.density / (DISTANCE * m.eps))
    x = 2 * k * DISTANCE
    return 1 / iv(0, x), COULOMB * iv(0, x) / (m.eps * k * iv(1, x))


def pair_factor(response_a, response_b):
    (s_a, p_a), (s_b, p_b) = response_a, response_b
    return (p_a * s_a + p_b * s_b) / (p_a + p_b)


def offset_formula(a, b, s):
    return a.affinity - b.affinity - (1 - s) * (a.depth - b.depth)


# Rough values; the AlAs conduction edge is the X minimum. The densities are an
# assumed effective response: the Fermi level and both CNLs lie in both gaps,
# where an ideal interface has no band states to supply real gap states.
gaas = Material(4.07, 1.42, 0.50, 6.0, 4.0)
alas = Material(3.50, 2.16, 1.05, 4.0, 4.0)
mismatch = gaas.depth - alas.depth
WORK_FUNCTION = 5.3

# Metal contacts and junctions, for sheets and for exponential tails.
results = {}
for tail, response in ((False, sheet_response), (True, tail_response)):
    measured = []
    for m in (gaas, alas):
        barrier, s_num, p_num = metal_contact(m, WORK_FUNCTION, tail)
        s_i, p_i = response(m)
        # tails: second-order discretisation error, (k*H)^2 is about 1e-3
        assert abs(s_num / s_i - 1) < (3e-3 if tail else 1e-7)
        assert abs(p_num / p_i - 1) < (3e-3 if tail else 1e-7)
        expected = s_i * (WORK_FUNCTION - m.affinity) + (1 - s_i) * m.below_edge
        assert abs(barrier - expected) < (2e-4 if tail else 1e-7)
        measured.append((s_num, p_num))
    solved = junction_offset(gaas, alas, tail)
    # metal contacts alone predict the junction, on the same grid
    assert abs(solved - offset_formula(gaas, alas, pair_factor(*measured))) < 1e-7
    s_pair = pair_factor(response(gaas), response(alas))
    assert abs(solved - offset_formula(gaas, alas, s_pair)) < 1e-4
    results[tail] = (s_pair, solved)

s_gaas, p_gaas = sheet_response(gaas)
s_alas, p_alas = sheet_response(alas)
s_pair, offset = results[False]
s_tail, offset_tail = results[True]

# Limits of few and of many gap states.
few = [replace(m, density=m.density * 1e-5) for m in (gaas, alas)]
many = [replace(m, density=m.density * 1e5) for m in (gaas, alas)]
affinity_rule = gaas.affinity - alas.affinity
cnl_alignment = alas.below_edge - gaas.below_edge
assert abs(junction_offset(*few) - affinity_rule) < 1e-4
assert abs(junction_offset(*many) - cnl_alignment) < 1e-5

# Equal metal pinning factors give the same factor for every pair,
# although densities and permittivities differ; offsets are then transitive.
one = Material(4.1, 1.4, 0.5, 6.0, 4.0)
two = Material(3.5, 2.2, 1.0, 3.0, 2.0)
three = Material(4.6, 0.9, 0.6, 10.5, 7.0)
common = metal_contact(one, WORK_FUNCTION)[1]
for left, right in ((one, two), (two, three), (one, three)):
    assert abs(junction_offset(left, right)
               - offset_formula(left, right, common)) < 1e-7
closure = (junction_offset(one, two) + junction_offset(two, three)
           - junction_offset(one, three))
assert abs(closure) < 1e-7

# Dipole charge and CNL positions from neutrality of the two sheets.
inverse_sum = 1 / gaas.density + 1 / alas.density
charge = s_pair * mismatch / inverse_sum
vacuum_step = -(1 - s_pair) * mismatch
capacitor = -COULOMB * charge * 2 * DISTANCE / gaas.eps
assert abs(vacuum_step - capacitor) < 1e-9

# Neglected effect: density of states with slope, D = D0*(1 + w/slope).
SLOPE = 0.5


def sloped_mismatch(bare):
    def equations(w):
        q_a = gaas.density * (w[0] + w[0]**2 / (2 * SLOPE))
        q_b = alas.density * (w[1] - w[1]**2 / (2 * SLOPE))
        drop = COULOMB * q_b * 2 * DISTANCE / gaas.eps
        return [q_a + q_b, w[1] - w[0] - bare + drop]
    start = s_pair * bare * np.array([-0.4, 0.6])
    w = fsolve(equations, start, xtol=1e-13)
    assert max(abs(np.array(equations(w)))) < 1e-10
    return w[1] - w[0]


slope_shift = sloped_mismatch(mismatch) - s_pair * mismatch
small_shift = sloped_mismatch(mismatch / 10) - s_pair * mismatch / 10
assert 80 < slope_shift / small_shift < 120    # error is of second order

# Neglected effect: thermal smearing with the same slope, worst case.
kt = const.k * 300 / const.e
smear = 2 * quad(lambda x: x / (np.exp(x / kt) + 1), 0, 40 * kt)[0] / SLOPE
thermal_shift = 2 * (1 - s_pair) * smear

# Neglected effect: depletion charge, worst signs on the two sides. The densities
# are treated here as real states that take up net charge and pin the Fermi level;
# clean GaAs/AlAs interfaces are not pinned in this way.
DOPING, BENDING, EPS_BULK = 1e17, 1.0, 12.9
depletion = np.sqrt(2 * EPS_BULK * DOPING * 1e-21 * BENDING / COULOMB)
depletion_shift = -(1 - s_pair) * depletion * inverse_sum
solved_shift = junction_offset(gaas, alas, extra=depletion) - offset
assert abs(depletion_shift - solved_shift) < 1e-7

# Neglected effects: partner-dependent density, inputs, heating, strain, Gamma.
half = [replace(m, density=m.density / 2) for m in (gaas, alas)]
half_shift = junction_offset(*half) - offset
input_shift = offset_formula(replace(gaas, cnl=gaas.cnl + 0.1),
                             replace(alas, cnl=alas.cnl - 0.1), s_pair) - offset
affinity_shift = offset_formula(
    replace(gaas, affinity=gaas.affinity + 0.1),
    replace(alas, affinity=alas.affinity - 0.1), s_pair) - offset
assert abs(input_shift - 0.2 * (1 - s_pair)) < 1e-9
assert abs(affinity_shift - 0.2 * s_pair) < 1e-9
GAP_SLOPE_GAAS, GAP_SLOPE_ALAS = 0.45e-3, 0.40e-3   # eV/K, rough
heating_shift = 100 * (GAP_SLOPE_GAAS - GAP_SLOPE_ALAS)
LATTICE_MISFIT, VOLUME_POTENTIAL, SHEAR_POTENTIAL = 0.0013, 8.0, 6.0
volume_shift = LATTICE_MISFIT * VOLUME_POTENTIAL       # volume strain ~ misfit
valley_split = 2 * LATTICE_MISFIT * SHEAR_POTENTIAL    # uniaxial ~ 2 misfits
GAMMA_GAP = 3.0
gamma_offset = offset + GAMMA_GAP - alas.gap


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


for name, m in (("GaAs", gaas), ("AlAs", alas)):
    show(name + " affinity", m.affinity, "eV", 2)
    show(name + " gap", m.gap, "eV", 2)
    show(name + " CNL above valence edge", m.cnl, "eV", 2)
    show(name + " CNL below conduction edge", m.below_edge, "eV", 2)
    show(name + " CNL below vacuum", m.depth, "eV", 2)
    show(name + " gap states", m.density, "1e14 /(eV cm2)", 1)
show("sheet distance on each side, tail length", DISTANCE, "nm", 2)
show("interface relative permittivity", gaas.eps, "", 1)
show("GaAs metal pinning factor", s_gaas)
show("AlAs metal pinning factor", s_alas)
show("GaAs response p", p_gaas, "eV nm2")
show("AlAs response p", p_alas, "eV nm2")
show("pair pinning factor S", s_pair)
show("CNL depth difference, GaAs minus AlAs", mismatch, "eV")
show("surviving CNL mismatch", s_pair * mismatch, "eV")
show("vacuum step, AlAs minus GaAs", vacuum_step, "eV")
show("dipole charge on each side", charge * 10, "1e13 e/cm2", 2)
show("GaAs CNL minus Fermi level", -charge / gaas.density, "eV")
show("AlAs CNL minus Fermi level", charge / alas.density, "eV")
show("conduction offset", offset, "eV")
show("conduction offset", offset * const.e * 1e20, "1e-20 J", 2)
show("valence edge of GaAs above AlAs", alas.gap - gaas.gap - offset, "eV")
show("offset, affinity rule (S=1)", affinity_rule, "eV")
show("offset, CNL alignment (S=0)", cnl_alignment, "eV")
show("offset with GaAs factor", offset_formula(gaas, alas, s_gaas), "eV")
show("offset with AlAs factor", offset_formula(gaas, alas, s_alas), "eV")
show("pair factor, exponential tails", s_tail, "", 4)
show("offset, exponential tails", offset_tail, "eV")
show("shift, CNLs wrong by 0.1 eV, opposite", input_shift, "eV")
show("shift, affinities wrong by 0.1 eV, opposite", affinity_shift, "eV")
show("shift, gap-state densities halved", half_shift, "eV")
show("density-of-states slope energy", SLOPE, "eV", 1)
show("shift, sloped density of states", slope_shift * 1e3, "meV", 2)
show("size, thermal smearing at 300 K", thermal_shift * 1e3, "meV", 1)
show("doping", DOPING / 1e17, "1e17 /cm3", 1)
show("band bending", BENDING, "eV", 1)
show("depletion charge", depletion * 100, "1e12 e/cm2", 2)
show("shift, depletion charge (if gap states hold net charge)", depletion_shift * 1e3, "meV", 1)
show("order of magnitude, heating by 100 K", heating_shift * 1e3, "meV", 1)
show("generous size, volume strain (Gamma-type potential)", volume_shift * 1e3, "meV", 1)
show("size, strain splitting of X valleys", valley_split * 1e3, "meV", 1)
show("offset to AlAs Gamma minimum", gamma_offset, "eV", 2)
print("finished without a failed check")
```

Printed output:

```
GaAs affinity: 4.07 eV
GaAs gap: 1.42 eV
GaAs CNL above valence edge: 0.50 eV
GaAs CNL below conduction edge: 0.92 eV
GaAs CNL below vacuum: 4.99 eV
GaAs gap states: 6.0 1e14 /(eV cm2)
AlAs affinity: 3.50 eV
AlAs gap: 2.16 eV
AlAs CNL above valence edge: 1.05 eV
AlAs CNL below conduction edge: 1.11 eV
AlAs CNL below vacuum: 4.61 eV
AlAs gap states: 4.0 1e14 /(eV cm2)
sheet distance on each side, tail length: 0.30 nm
interface relative permittivity: 4.0
GaAs metal pinning factor: 0.109
AlAs metal pinning factor: 0.156
GaAs response p: 1.524 eV nm2
AlAs response p: 1.607 eV nm2
pair pinning factor S: 0.133
CNL depth difference, GaAs minus AlAs: 0.380 eV
surviving CNL mismatch: 0.051 eV
vacuum step, AlAs minus GaAs: -0.329 eV
dipole charge on each side: 1.21 1e13 e/cm2
GaAs CNL minus Fermi level: -0.020 eV
AlAs CNL minus Fermi level: 0.030 eV
conduction offset: 0.241 eV
conduction offset: 3.85 1e-20 J
valence edge of GaAs above AlAs: 0.499 eV
offset, affinity rule (S=1): 0.570 eV
offset, CNL alignment (S=0): 0.190 eV
offset with GaAs factor: 0.232 eV
offset with AlAs factor: 0.249 eV
pair factor, exponential tails: 0.0363
offset, exponential tails: 0.204 eV
shift, CNLs wrong by 0.1 eV, opposite: 0.173 eV
shift, affinities wrong by 0.1 eV, opposite: 0.027 eV
shift, gap-state densities halved: 0.039 eV
density-of-states slope energy: 0.5 eV
shift, sloped density of states: 1.21 meV
size, thermal smearing at 300 K: 3.8 meV
doping: 1.0 1e17 /cm3
band bending: 1.0 eV
depletion charge: 1.19 1e12 e/cm2
shift, depletion charge (if gap states hold net charge): -4.3 meV
order of magnitude, heating by 100 K: 5.0 meV
generous size, volume strain (Gamma-type potential): 10.4 meV
size, strain splitting of X valleys: 15.6 meV
offset to AlAs Gamma minimum: 1.08 eV
finished without a failed check
```
